# Bond breaking with logistically distributed barriers in bias temperature instability

When a p-channel silicon transistor is held at negative gate bias and raised temperature, its threshold voltage drifts. One contribution is the breaking of hydrogen-passivated silicon bonds at the Si/SiO2 interface: each broken bond leaves a dangling bond that can hold positive charge. The interface is disordered, so the bonds do not share one barrier. This problem asks how the spread of barriers shapes the drift in time.

The model is as follows. Bonds are independent, and all are intact at $t=0$. A bond with barrier $E$ breaks at the rate $k(E)=\nu e^{-E/kT}$ and never heals. The symbol $k$ without an argument is Boltzmann's constant. Temperature $T$, gate stress and attempt frequency $\nu$ are constant in time. The barriers have the logistic density

$$g(E)=\frac{1}{\sigma}\,\frac{e^{(E-E_m)/\sigma}}{\left[1+e^{(E-E_m)/\sigma}\right]^2},$$

with centre $E_m$ and width parameter $\sigma$. The standard deviation is $\pi\sigma/\sqrt3$, so $\sigma$ is not itself the standard deviation. The density extends to negative $E$, which is unphysical; part (d) gives the condition for ignoring that tail.

## (a) Write the broken fraction as an average over barriers, and find the fraction of bonds with barriers below a given energy.

**Solution.** Let $p$ be the probability that a bond of barrier $E$ is broken. Only intact bonds can break, so

$$\frac{dp}{dt}=k(E)(1-p),\qquad p(0)=0.$$

The intact probability $1-p$ decays exponentially, hence $p=1-e^{-k(E)t}$. Averaging over the barriers gives

$$f(t)=\int_{-\infty}^{\infty}g(E)\left[1-\exp\left(-\nu t\,e^{-E/kT}\right)\right]dE .$$

For the fraction of barriers below $E$, try

$$G(E)=\frac{1}{1+e^{-y}},\qquad y=\frac{E-E_m}{\sigma}.$$

Its derivative is $e^{-y}/[\sigma(1+e^{-y})^2]$. Multiplying numerator and denominator by $e^{2y}$ turns this into $e^{y}/[\sigma(1+e^{y})^2]=g(E)$. Since $G\to0$ for $E\to-\infty$ and $G\to1$ for $E\to\infty$, $G$ is the required fraction and $g$ is normalized.

## (b) Replace the breaking probability by a step in energy, and find the broken fraction.

**Solution.** Put $u=k(E)t=\nu t\,e^{-E/kT}$. The breaking probability $1-e^{-u}$ is near one for $u\gg1$ (low barriers) and near zero for $u\ll1$ (high barriers). The change is centred near $u=1$, at the energy

$$E_f(t)=kT\ln(\nu t).$$

This front climbs logarithmically in time. Its width follows from the energies at which the probability is 0.9 and 0.1, that is, $u=\ln10$ and $u=-\ln0.9$. Because $E=kT\ln(\nu t/u)$, they differ by

$$\Delta E=kT\ln\frac{\ln 10}{-\ln 0.9}\approx3.1\,kT .$$

The sharp-front approximation neglects this width: all bonds below $E_f$ are broken, and none above. The broken fraction is then $F(t)=G(E_f)$.

Define the time $\tau=\nu^{-1}e^{E_m/kT}$, at which the front reaches the centre of the distribution. Then $E_m=kT\ln(\nu\tau)$ and

$$E_f-E_m=kT\ln(\nu t)-kT\ln(\nu\tau)=kT\ln(t/\tau).$$

With $\alpha=kT/\sigma$, the exponential in $G$ becomes $e^{-(E_f-E_m)/\sigma}=(t/\tau)^{-\alpha}$, and so

$$F(t)=\frac{1}{1+(t/\tau)^{-\alpha}} .$$

## (c) What is the early law, and how early is early?

**Solution.** Write $X=(t/\tau)^{\alpha}$. Then $F=X/(1+X)$, and for $X\ll1$

$$F\approx X=\left(\frac{t}{\tau}\right)^{kT/\sigma}.$$

The early law is a power of time with exponent $kT/\sigma$. Two exponentials produce it. Well below its centre the number of barriers grows as $e^{E/\sigma}$, while the front reaches energy $E$ after a time proportional to $e^{E/kT}$. Eliminating $E$ leaves a power.

To see how the power law ends, take the logarithm, $\ln F=\alpha\ln(t/\tau)-\ln(1+X)$, and use $dX/d\ln t=\alpha X$:

$$\frac{d\ln F}{d\ln t}=\alpha-\frac{\alpha X}{1+X}=\alpha(1-F).$$

The local exponent falls in proportion to the intact fraction. It is a tenth below $\alpha$ when $F=0.1$, or $X=F/(1-F)=1/9$, at the time $t=\tau\,9^{-1/\alpha}$. For small $\alpha$ this is far earlier than $\tau$. The condition for the early law is therefore $(t/\tau)^\alpha\ll1$, which is much stricter than $t\ll\tau$.

## (d) Does the exponent survive when the front has its true width? Treat $kT<\sigma$.

**Solution.** Return to the full average and integrate by parts, with $P=1-e^{-u}$:

$$f=\int G'(E)\,P\,dE=\big[GP\big]_{-\infty}^{\infty}-\int G\,\frac{dP}{dE}\,dE .$$

The boundary term vanishes, because $P\to0$ at high $E$ and $G\to0$ at low $E$. In the remaining integral $dP=e^{-u}du$, and $u$ runs from $\infty$ down to $0$ as $E$ rises. Reversing the limits absorbs the minus sign. From $E=kT\ln(\nu t/u)$ one has $E-E_m=kT\ln(x/u)$ with $x=t/\tau$, so $e^{-(E-E_m)/\sigma}=(u/x)^\alpha$ and

$$f=\int_0^\infty\frac{e^{-u}}{1+(u/x)^\alpha}\,du=x^\alpha\int_0^\infty\frac{e^{-u}}{x^\alpha+u^\alpha}\,du .$$

The sharp front amounts to replacing this weighted average over $u$ by the value of $1/[1+(u/x)^\alpha]$ at $u=1$.

As $x\to0$ the last integrand rises towards $e^{-u}u^{-\alpha}$, which is integrable at $u=0$ when $\alpha<1$. Hence

$$f\to\Gamma(1-\alpha)\left(\frac{t}{\tau}\right)^{\alpha},\qquad kT<\sigma .$$

The exponent survives and the prefactor changes. The limit is approached from below, with the deficit

$$\Gamma(1-\alpha)x^\alpha-f=x^{2\alpha}\int_0^\infty\frac{e^{-u}\,du}{u^\alpha(x^\alpha+u^\alpha)}<\Gamma(1-2\alpha)\,x^{2\alpha}.$$

The bound follows on dropping $x^\alpha$ from the denominator, and it is finite for $\alpha<1/2$. For $1/2<\alpha<1$, substituting $u=xv$ shows that the deficit is instead proportional to $x$ as $x\to0$, so relative to the early law it shrinks only as $x^{1-\alpha}$. Near $\alpha=1$ the early law therefore also needs $x^{1-\alpha}\ll1$, which is stricter than $x^\alpha\ll1$. Direct numerical integration over the barriers, with $\alpha=0.17$, $0.5$ and $0.8$ at $x=10^{-40}$, agreed with the early law to within a relative $10^{-5}$.

The prefactor can be read as a displacement of the front. Since $X=e^{(E_f-E_m)/\sigma}$, multiplying by $\Gamma(1-\alpha)$ is the same as raising $E_f$ by $\sigma\ln\Gamma(1-\alpha)$. For small $\alpha$, $\ln\Gamma(1-\alpha)\approx\gamma\alpha$ with Euler's constant $\gamma\approx0.577$, so the displacement tends to $\gamma kT$. The sharp front is thus accurate in its prefactor as well when $kT\ll\sigma$.

There remains the tail at $E<0$. It holds a fraction $G(0)\approx e^{-E_m/\sigma}$ of the bonds, while $X=(\nu t)^\alpha e^{-E_m/\sigma}$. The ratio $G(0)/X$ is $(\nu t)^{-\alpha}$, so the tail is harmless if $(\nu t)^\alpha\gg1$.

## (e) What happens when $kT\ge\sigma$?

**Solution.** For $\alpha>1$ the integral just used diverges at $u=0$ in the limit. Substitute $u=xv$ instead:

$$f=x\int_0^\infty\frac{e^{-xv}}{1+v^\alpha}\,dv\;\to\;x\int_0^\infty\frac{dv}{1+v^\alpha}.$$

With $w=v^\alpha$ and $a=1/\alpha$, so that $dv=a\,w^{a-1}dw$, the integral becomes a standard one:

$$a\int_0^\infty\frac{w^{a-1}}{1+w}\,dw=\frac{\pi a}{\sin\pi a},\qquad f\to\frac{\pi/\alpha}{\sin(\pi/\alpha)}\,\frac{t}{\tau}.$$

The early law is linear in time, whereas the sharp front would give $t^\alpha$. For $1<\alpha<2$ the relative correction shrinks only as $x^{\alpha-1}$, so the limit is reached slowly near $\alpha=1$: at $\alpha=1.1$ and $x=10^{-8}$ the full average is still 17% below the linear law. The reason lies in the early breaking rate per unit energy, $g(E)k(E)\propto e^{E(1/\sigma-1/kT)}$ in the lower tail. For $kT<\sigma$ it grows towards low barriers, so breaking is controlled by the front, below which the bonds are used up. For $kT>\sigma$ it dies out towards low barriers; the mean rate is finite, and early breaking proceeds at that rate. At $kT=2\sigma$ and $t/\tau=10^{-8}$ the full average has a local exponent of 1.0000, not 2.

At $\alpha=1$, integrate by parts using $du/(x+u)=d\ln(x+u)$:

$$f=x\int_0^\infty\frac{e^{-u}}{x+u}\,du=x\left[-\ln x+\int_0^\infty e^{-u}\ln(x+u)\,du\right]\to x\left[\ln\frac1x-\gamma\right],$$

because $\int_0^\infty e^{-u}\ln u\,du=-\gamma$. The logarithm separates the two regimes. The exponent $kT/\sigma$ is therefore a result for $kT<\sigma$.

## (f) How does the drift depend on temperature, and what part does the shape of the distribution play?

**Solution.** If $\sigma$ does not change with temperature, the exponent is proportional to $T$. For the amount of breaking at fixed time, use the early sharp-front law with $\beta=1/kT$:

$$\ln F=\frac{E_f-E_m}{\sigma}=\frac{1}{\sigma}\left[\frac{\ln(\nu t)}{\beta}-E_m\right].$$

The apparent activation energy is

$$-\frac{\partial\ln F}{\partial\beta}=\frac{\ln(\nu t)}{\sigma\beta^2}=\frac{kT}{\sigma}\,kT\ln(\nu t)=\alpha E_f .$$

It is smaller than the barriers being broken by the factor $\alpha$. A different question has a different answer: the time to reach a fixed fraction $F$. In the sharp-front approximation fixed $F$ means fixed $E_f$, so $t=\nu^{-1}e^{E_f/kT}$, and the activation energy of this time is the full $E_f$.

For any barrier density, the sharp front gives the local exponent

$$\frac{d\ln G(E_f)}{d\ln t}=kT\,\frac{g(E_f)}{G(E_f)} .$$

It is constant if $g/G$ is constant, which requires $G$ to be exponential in $E$ over the range swept by the front. The lower tail of the logistic distribution has this property. A Gaussian of standard deviation $s$ does not. There $g'=g\,(E_m-E)/s^2$, so far below the centre $G\approx g\,s^2/(E_m-E)$ and the local exponent is about $kT(E_m-E_f)/s^2$, which falls as the front rises. For the Gaussian of part (g) with the same mean and variance as the logistic density, this far-tail estimate is 9% below the exact sharp-front value at the 1 s front, 15% below at the $10^4$ s front and about 30% below at the ten-year front.

## (g) Evaluate the model for a transistor under stress.

Take $T=398$ K, $E_m=2.10$ eV at the applied stress, $\sigma=0.20$ eV and $\nu=10^{13}$ s$^{-1}$. There are $N_0=5\times10^{12}$ passivated bonds per cm$^2$ under a 2.0 nm SiO2 gate oxide, and each broken bond is assumed to carry one positive elementary charge.

**Solution.** With $kT=0.0343$ eV,

$$\alpha=\frac{0.0343}{0.20}=0.1715,\qquad \tau=10^{-13}\,e^{2.10/0.0343}\ \text{s}\approx3.9\times10^{13}\ \text{s}.$$

The condition $kT<\sigma$ is well satisfied. After $10^4$ s the front stands at

$$E_f=0.0343\times\ln(10^{17})=1.343\ \text{eV},$$

and the early law gives $X=e^{(1.343-2.10)/0.20}\approx0.0227$. Saturation lowers this to $F=X/(1+X)\approx0.0222$, while the full average is $f=0.0250$.

The full result exceeds the sharp-front one by 13% of the latter. The factor $\Gamma(1-\alpha)=1.134$, which corresponds to a front displacement of 0.025 eV, would alone give 13.4%; saturation lowers the full average slightly more than the sharp-front value and so reduces the excess a little. The front is 0.106 eV wide, about half of $\sigma$, so it is not sharp on the scale of the distribution.

The oxide capacitance is 1.727 µF/cm$^2$. If every bond broke, the threshold shift would have the magnitude

$$\frac{eN_0}{C_{ox}}=\frac{1.602\times10^{-19}\times5\times10^{12}}{1.727\times10^{-6}}\ \text{V}=464\ \text{mV}.$$

After $10^4$ s the shift is $0.0250\times464=11.6$ mV; after 1 s it is 2.4 mV. A straight line through the full $f$ on logarithmic axes between these times has slope 0.169, slightly below $\alpha$, because the deficit in part (d) grows with time relative to the early law. At 300 K the fitted slope is 0.129 (0.130 if the unphysical negative barriers are removed), in line with approximate proportionality to $T$ at fixed $\sigma$.

The apparent activation energy of the full $f$ at $10^4$ s is 0.229 eV, against $\alpha E_f=0.230$ eV. Bonds with barriers around 1.35 eV thus give a drift that looks weakly activated. The two values are this close partly because two small corrections nearly cancel here: the temperature dependence of $\Gamma(1-\alpha)$ raises the apparent energy, and saturation lowers it.

Over the same window the local exponent of the logistic model moves from 0.171 to 0.167. For a Gaussian of equal mean and variance it drops from 0.297 to 0.224. The steadiness of the exponent comes from the exponential tail, and a broad distribution alone does not supply it. The difference can still be hard to see in a limited window. A broader Gaussian (centre 2.40 eV, standard deviation 0.53 eV) chosen to give the same $f$ at 1 s and $10^4$ s has a local exponent falling from 0.187 to 0.152. It stays within 4% of the logistic curve between these times, yet gives 0.099 at ten years where the logistic model gives 0.131.

The sharp-front exponent has lost a tenth of its value at $1.1\times10^8$ s, a little over three years. At ten years ($3.16\times10^8$ s) the early law gives 0.134, the sharp front 0.118 and the full average 0.131. The closeness of the first and last comes from two errors that nearly cancel: the early law omits both the factor $\Gamma(1-\alpha)$ and saturation. The irreversible model then predicts a shift of 61 mV.

## (h) Which neglected effects matter?

**Solution.** Some are small at $10^4$ s, each given relative to the full $f$.

- Removing the negative barriers and renormalizing changes $f$ by $-0.1$%.
- Hydrogen tunnelling, estimated by the leading Wigner factor $1+(h\nu/kT)^2/24=1.06$ with the barrier frequency set equal to $\nu$, raises $f$ by 1%. The estimate depends strongly on that choice: twice the barrier frequency would give about 4%. At higher frequencies, plausible for hydrogen motion, the Wigner factor is too small: a symmetric Eckart barrier of 1.34 eV raises $f$ by about 11% for a barrier frequency of 1000 cm$^{-1}$ and by about 30% for 1500 cm$^{-1}$. Tunnelling is a small effect only if the barrier frequency is low. The small exponent weakens any change of rate: $f$ scales as the rate to the power $\alpha$.
- At constant gate voltage the threshold shift removes channel holes. With 1.2 V of overdrive the loss is $11.6/1200\approx1$%. If the breaking rate is proportional to hole density, and the final loss is applied to the whole stress time, $f$ falls by 0.2%.

Healing is different. Let broken bonds be repassivated at a rate $k_r=\nu e^{-E_r/kT}$ with one chosen reverse barrier, $E_r=1.5$ eV. Then $dp/dt=k(E)(1-p)-k_rp$, whose solution from $p(0)=0$ is

$$p=\frac{k(E)}{k(E)+k_r}\left[1-e^{-(k(E)+k_r)t}\right].$$

The healing time $1/k_r$ is $9.9\times10^5$ s. At $10^4$ s healing lowers $f$ by 0.15%. At times much longer than $1/k_r$, however, every bond reaches the steady value

$$p=\frac{1}{1+e^{(E-E_r)/kT}},$$

a step at $E=E_r$. The front stops there, and the broken fraction saturates near $G(E_r)=1/(1+e^{3})\approx0.047$. At ten years the computed value is 0.049 instead of 0.131, a reduction of 62%, and the shift is 23 mV instead of 61 mV. A power law that fits well for hours therefore does not justify an extrapolation to years.

Hole trapping in the oxide also shifts the threshold. Suppose $10^{11}$ holes per cm$^2$, a chosen value, are trapped near the interface before 1 s and stay there. They add 9.3 mV, comparable with the 11.6 mV from broken bonds. If $N$ is the density of broken bonds and $N_t$ that of trapped holes, the local exponent of the total is

$$\frac{d\ln(N+N_t)}{d\ln t}=\frac{N}{N+N_t}\,\frac{d\ln N}{d\ln t}.$$

The constant part dilutes the exponent: the fitted slope of the total falls from 0.169 to 0.062. Setting a measured slope equal to $kT/\sigma$ requires that the trapped part be separated first.

**Comparison with real devices.** Threshold drifts under negative bias are often described by exponents of very roughly 0.1 to 0.25, and the model's 0.17 lies in that range. This follows from the choice of $\sigma$ and is not evidence for the model: $\sigma=0.10$ eV would give 0.34. The values of $E_m$ and $\sigma$ are effective parameters chosen for this regime, not properties of a particular process. The stress is an accelerated one. The overdrive contributes at most 6 MV/cm to the oxide field, and the depletion charge at most about 1 MV/cm for a doping of $3\times10^{17}$ cm$^{-3}$ and a band bending of up to 1.1 V. The total is at most about 70% of a rough breakdown field of 10 MV/cm, which by itself does not guarantee that an oxide survives ten years of stress. Real devices depart from the assumption of irreversible breaking as the sole source of drift: part of the shift recovers when the stress is removed. For the values chosen here, trapping reduces the apparent exponent by more than half, and repassivation reduces the ten-year contribution of broken bonds by about 60%. Further figures are in the numerical output below.

## Calculated quantities

```
Temperature: 398 K; kT: 0.03430 eV
Barrier centre: 2.10 eV; sigma: 0.20 eV
Standard deviation: 0.363 eV
Attempt frequency: 1.0e+13 1/s
Exponent kT/sigma: 0.1715
Time scale tau: 3.907e+13 s
Gamma(1-alpha): 1.1337
10-90 % front width: 0.106 eV
Front shift sigma*ln Gamma: 0.0251 eV
t (s), front (eV), early law, sharp F, full f, shift (mV)
1.000e+00 1.027 0.00467 0.00465 0.00526 2.44
1.000e+02 1.185 0.01028 0.01018 0.01152 5.34
1.000e+04 1.343 0.02265 0.02215 0.02500 11.60
3.156e+08 1.698 0.13387 0.11806 0.13083 60.70
Exponents fitted from 1 to 1e4 s, full average:
  300 K: fit 0.1289, kT/sigma 0.1293
  350 K: fit 0.1499, kT/sigma 0.1508
  398 K: fit 0.1692, kT/sigma 0.1715
Sharp exponent down by 10 % at: 1.06e+08 s
Logistic local exponents, 1 and 1e4 s: 0.1705 0.1669
Gaussian local exponents, 1 and 1e4 s: 0.2970 0.2239
Local exponent at kT = 2 sigma: 1.0000
Apparent activation energy at 1e4 s: 0.229 eV
alpha times front energy at 1e4 s: 0.230 eV
Bond density: 5.0e+12 1/cm2; oxide: 2.0 nm
Oxide capacitance: 1.727 uF/cm2
Shift if all bonds break: 464.0 mV
Neglected effects, relative change of f at 1e4 s:
  full average against sharp F: 12.85 %
  removing negative barriers: -0.11 %
  tunnelling, rate factor 1.0606: 0.99 %
  hole loss of 0.97 %: -0.16 %
  repassivation: -0.15 %
Reverse barrier: 1.50 eV; time 9.87e+05 s
Ten-year f with repassivation: 0.04943
Ten-year change by repassivation: -62.2 %
Ten-year shift, repassivation: 22.94 mV
Trapped holes: 1.0e+11 1/cm2
Shift from trapped holes: 9.28 mV
Fitted exponent with trapped holes: 0.0624
Overdrive: 1.2 V; its field: 6.00 MV/cm
Doping: 3.0e+17 1/cm3; band bending bound: 1.1 V
Depletion field, upper bound: 0.96 MV/cm
Rough breakdown field: 10 MV/cm
Field / breakdown: 0.70
```
